# Current-induced Doppler shift of a spin wave in a ferromagnetic film: test program

```python
# Result under test: a current J shifts a spin-wave frequency by
#   delta_omega = u*k,  u = g*mu_B*P*J/(2*e*Ms), positive for k along electron flow.
# P: current polarization, Ms: magnetization, k: angular wavenumber, g: g-factor.
# Film: equilibrium magnetization along z, wave along x, film normal along y.
# alpha: Gilbert damping, beta: nonadiabatic torque coefficient.
import numpy as np
from scipy import constants as sc

mu_B = sc.physical_constants["Bohr magneton"][0]
e, hbar, mu0 = sc.e, sc.hbar, sc.mu_0
J, P, Ms, k = 1e11, 0.5, 8e5, 7.8e6
g = 2.0
gamma = g * mu_B / hbar
d, B0, A_ex, alpha = 20e-9, 0.1, 13e-12, 0.01
beta_test = 0.04

u = g * mu_B * P * J / (2 * e * Ms)
shift = u * k
shift_MHz = shift / (2 * np.pi) / 1e6


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


# ---- Microscopic test: electrons on a ring, exchange-coupled to a helix ----
# Units: hopping = 1, hbar = 1, lattice spacing = 1.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
n_ring, exchange, fermi = 200, 1.0, -0.71
flux_phase = 0.1 * 2 * np.pi / n_ring


def ring_state(turns):
    angle = 2 * np.pi * turns * np.arange(n_ring) / n_ring
    m = np.array([np.cos(angle), np.sin(angle), 0 * angle])
    hop = -np.exp(-1j * flux_phase) * np.roll(np.eye(n_ring), 1, axis=0)
    H = np.kron(hop + hop.conj().T, np.eye(2))
    for c in range(3):
        H = H - exchange * np.kron(np.diag(m[c]), pauli[c])
    energy, vec = np.linalg.eigh(H)
    psi = vec[:, energy < fermi].reshape(n_ring, 2, -1)
    return m, psi


m_uni, psi_uni = ring_state(0)
hop_amp = -np.exp(-1j * flux_phase)
psi_next = np.roll(psi_uni, -1, axis=0)
number_flux = 2 * np.imag(hop_amp * np.sum(psi_next.conj() * psi_uni)) / n_ring
polar_flux = 2 * np.imag(hop_amp * np.einsum(
    "jan,ab,jbn->", psi_next.conj(), pauli[0], psi_uni)) / n_ring
m_hel, psi_hel = ring_state(2)
assert psi_hel.shape == psi_uni.shape
sigma = np.real(np.einsum("jan,cab,jbn->cj", psi_hel.conj(), pauli, psi_hel))
torque = exchange * cross(m_hel, sigma)
pitch = 2 * np.pi * 2 / n_ring
tangent = np.array([-m_hel[1], m_hel[0], 0 * m_hel[0]])
torque_along = np.mean(np.sum(torque * tangent, axis=0))
torque_expected = -0.5 * polar_flux * pitch
ring_ratio = torque_along / torque_expected
# Finite helix pitch leaves second-order corrections below one percent.
assert abs(ring_ratio - 1) < 0.01
assert np.max(np.abs(torque[2])) < 1e-6 * abs(torque_along) + 1e-10


# ---- Thin-film frequencies ----
def dipole_factor(q):
    z = np.abs(np.asarray(q, dtype=float)) * d
    safe = np.where(z > 0, z, 1.0)
    return np.where(z > 0, 1 + np.expm1(-safe) / safe, 0.0)


def film_rates(q, M=Ms):
    wm = gamma * mu0 * M
    ex = 2 * A_ex / (mu0 * M**2) * q**2
    F = float(dipole_factor(q))
    return gamma * B0 + wm * (F + ex), gamma * B0 + wm * (1 - F + ex)


wa, wb = film_rates(k)
w0 = np.sqrt(wa * wb)
decay = alpha * (wa + wb) / 2

# ---- Nonlinear time-domain simulation of one wavelength ----
nx = 8
x = np.arange(nx) * 2 * np.pi / k / nx
q = k * np.fft.fftfreq(nx, 1 / nx)
F_dft = np.fft.fft(np.eye(nx), axis=0)


def real_operator(factor):
    return np.real(np.fft.ifft(factor[:, None] * F_dft, axis=0)).T


ex_q = 2 * A_ex / (mu0 * Ms**2) * q**2
Fq = dipole_factor(q)
Kx = real_operator(-mu0 * Ms * (Fq + ex_q))
Ky = real_operator(-mu0 * Ms * (1 - Fq + ex_q))
Kz = real_operator(-mu0 * Ms * ex_q)
q_der = q.copy()
q_der[nx // 2] = 0
Dx = real_operator(1j * q_der)
drift = np.array([u, -u, u, -u])[:, None]
beta = np.array([0, 0, beta_test, beta_test])[:, None]


def rhs(m):
    B = np.array([m[0] @ Kx, m[1] @ Ky, B0 + m[2] @ Kz])
    transport = drift * (m @ Dx)
    X = -gamma * cross(m, B) - transport + beta * cross(m, transport)
    return (X + alpha * cross(m, X)) / (1 + alpha**2)


amp = 1e-3
a0 = amp * np.cos(k * x)
b0 = -amp * np.sqrt(wa / wb) * np.sin(k * x)
start = np.array([a0, b0, np.sqrt(1 - a0**2 - b0**2)])
m = np.repeat(start[:, None, :], 4, axis=1)
dt, steps = 1e-12, 5000
project = np.exp(-1j * k * x) / nx
record = np.empty((steps, 4), complex)
for n in range(steps):
    record[n] = np.sqrt(wa) * (m[0] @ project) - 1j * np.sqrt(wb) * (m[1] @ project)
    s1 = rhs(m)
    s2 = rhs(m + dt / 2 * s1)
    s3 = rhs(m + dt / 2 * s2)
    s4 = rhs(m + dt * s3)
    m = m + dt / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
time_ns = np.arange(steps) * dt * 1e9
w_sim = -np.polyfit(time_ns, np.unwrap(np.angle(record), axis=0), 1)[0] * 1e9
decay_sim = -np.polyfit(time_ns, np.log(np.abs(record)), 1)[0] * 1e9
sim_shift = (w_sim[0] - w_sim[1]) / 2
sim_shift_beta = (w_sim[2] - w_sim[3]) / 2
sim_ddecay = (decay_sim[0] - decay_sim[1]) / 2
sim_ddecay_beta = (decay_sim[2] - decay_sim[3]) / 2
ddecay = alpha * shift * (wa + wb) / (2 * w0)
ddecay_beta = (alpha - beta_test) * shift * (wa + wb) / (2 * w0)
# Second-order damping terms and the finite fit window set these tolerances.
assert abs(np.mean(w_sim[:2]) / w0 - 1) < 1e-3
assert abs(np.mean(decay_sim[:2]) / decay - 1) < 0.01
assert abs(sim_shift / shift - 1) < 3e-3
assert abs(sim_shift_beta / shift - 1) < 5e-3
assert abs(sim_ddecay / ddecay - 1) < 0.05
assert abs(sim_ddecay_beta / ddecay_beta - 1) < 0.05


# ---- Real shift with damping and nonadiabatic torque, from the full quadratic ----
def damped_shift(b):
    out = []
    for s in (shift, -shift):
        roots = np.roots([1 + alpha**2,
                          -2 * s + 1j * alpha * (wa + wb) - 2 * alpha * b * s,
                          s**2 * (1 + b**2) - w0**2 - 1j * b * s * (wa + wb)])
        out.append(np.max(roots.real))
    return (out[0] - out[1]) / 2


dev_0 = (damped_shift(0.0) - shift) / (2 * np.pi) / 1e3
dev_beta = (damped_shift(beta_test) - shift) / (2 * np.pi) / 1e3


# ---- Layer-resolved film: Oersted field without spin-transfer torque ----
def layered_frequency(wave, current, layers=40):
    h = d / layers
    y = (np.arange(layers) + 0.5) * h - d / 2
    s = y[:, None] - y[None, :]
    kernel = abs(wave) * h / 2 * np.exp(-abs(wave) * np.abs(s))
    odd = 1j * np.sign(wave) * np.sign(s) * kernel
    one = np.eye(layers)
    lap = (np.eye(layers, k=1) + np.eye(layers, k=-1) - 2 * one) / h**2
    lap[0, 0] = lap[-1, -1] = -1 / h**2
    exch = 2 * A_ex / Ms * (lap - wave**2 * one)
    bxx = -mu0 * Ms * kernel + exch
    byy = mu0 * Ms * (kernel - one) + exch
    bxy = byx = -mu0 * Ms * odd
    Bz = np.diag(B0 + mu0 * current * y)
    L = gamma * np.block([[byx, byy - Bz], [Bz - bxx, -bxy]])
    w = np.linalg.eigvals(1j * L).real
    return np.min(w[w > 0]) / (2 * np.pi)


def oersted_shift(wave, layers=40):
    # Negative current means electron flow along +x.
    return (layered_frequency(wave, -J, layers)
            - layered_frequency(wave, J, layers)) / 2


f_layer = layered_frequency(k, 0.0)
oer = oersted_shift(k)
assert abs(f_layer * 2 * np.pi / w0 - 1) < 0.01
assert abs(oer + oersted_shift(-k)) < 1e-3 * abs(oer) + 10
assert abs(oersted_shift(k, 20) - oer) < 0.03 * abs(oer) + 10

# ---- Other neglected effects; material values are rough ----
# The law M ~ 1 - (T/Tc)^1.5 falls too steeply near room temperature. Realistic
# magnetization curves give a heating shift about 3.5 to 10 times smaller.
dk = 1e-4 * k
group = (np.sqrt(np.prod(film_rates(k + dk)))
         - np.sqrt(np.prod(film_rates(k - dk)))) / (2 * dk)
v_electron, splitting_eV = 1e6, 1.0
adiabatic = hbar * v_electron * k / (splitting_eV * e)
rho, oxide, kappa = 3e-7, 100e-9, 1.4
heating = rho * J**2 * d * oxide / kappa
T, Tc = 300.0, 850.0
M_ratio = (1 - ((T + heating) / Tc)**1.5) / (1 - (T / Tc)**1.5)
heat_shift = (np.sqrt(np.prod(film_rates(k, Ms * M_ratio))) - w0) / (2 * np.pi)
assert abs(shift_MHz - 4.5) < 0.05


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Current density", J, "A/m2")
show("Current polarization", P)
show("Magnetization", Ms, "A/m")
show("Wavenumber", k / 1e6, "rad/um")
show("Wavelength", 2 * np.pi / k * 1e9, "nm")
show("g-factor", g)
show("Bohr magneton / e", mu_B / e, "m2/s")
show("Drift velocity u", u, "m/s")
show("Angular Doppler shift", shift, "rad/s")
show("Doppler shift", shift_MHz, "MHz")
show("Change on current reversal", 2 * shift_MHz, "MHz")
show("Ring: current polarization", polar_flux / number_flux)
show("Ring: torque / predicted torque", ring_ratio)
show("Film thickness", d * 1e9, "nm")
show("Applied field", B0 * 1e3, "mT")
show("Exchange stiffness", A_ex * 1e12, "pJ/m")
show("Damping alpha", alpha)
show("Dipole factor F", float(dipole_factor(k)))
show("omega_a", wa / 1e9, "rad/ns")
show("omega_b", wb / 1e9, "rad/ns")
show("Carrier frequency, formula", w0 / (2 * np.pi) / 1e9, "GHz")
show("Carrier frequency, simulation", np.mean(w_sim[:2]) / (2 * np.pi) / 1e9, "GHz")
show("Carrier frequency, layered film", f_layer / 1e9, "GHz")
show("Simulated shift, beta=0", sim_shift / (2 * np.pi) / 1e6, "MHz")
show("Test beta", beta_test)
show("Simulated shift, test beta", sim_shift_beta / (2 * np.pi) / 1e6, "MHz")
show("Amplitude decay rate", decay / 1e6, "1/us")
show("Decay change, beta=0, formula", ddecay / 1e6, "1/us")
show("Decay change, beta=0, simulation", sim_ddecay / 1e6, "1/us")
show("Decay change, test beta, formula", ddecay_beta / 1e6, "1/us")
show("Decay change, test beta, simulation", sim_ddecay_beta / 1e6, "1/us")
show("Real-shift correction, beta=0", dev_0, "kHz")
show("Real-shift correction, test beta", dev_beta, "kHz")
show("Full linewidth in frequency", decay / np.pi / 1e6, "MHz")
show("Group velocity", group, "m/s")
show("Amplitude attenuation length", group / decay * 1e6, "um")
show("Doppler shift if g=2.1", shift_MHz * 2.1 / g, "MHz")
show("Rough electron speed", v_electron, "m/s")
show("Rough exchange splitting", splitting_eV, "eV")
show("Adiabaticity ratio", adiabatic)
show("Oersted field at film surface", mu0 * J * d / 2 * 1e3, "mT")
show("Oersted shift, k along electron flow", oer / 1e6, "MHz")
show("Rough resistivity", rho * 1e8, "uOhm cm")
show("Oxide thickness", oxide * 1e9, "nm")
show("Oxide thermal conductivity", kappa, "W/(m K)")
show("Temperature rise across oxide", heating, "K")
show("Base temperature", T, "K")
show("Rough Curie temperature", Tc, "K")
show("Magnetization change by heating (overestimate)", (M_ratio - 1) * 100, "%")
show("Heating shift, even in current (overestimate)", heat_shift / 1e6, "MHz")
print("all good")
```

Running it gives:

```
Current density: 1e+11 A/m2
Current polarization: 0.5
Magnetization: 8e+05 A/m
Wavenumber: 7.8 rad/um
Wavelength: 805.54 nm
g-factor: 2
Bohr magneton / e: 5.7884e-05 m2/s
Drift velocity u: 3.6177 m/s
Angular Doppler shift: 2.8218e+07 rad/s
Doppler shift: 4.4911 MHz
Change on current reversal: 8.9822 MHz
Ring: current polarization: 0.3091
Ring: torque / predicted torque: 0.99635
Film thickness: 20 nm
Applied field: 100 mT
Exchange stiffness: 13 pJ/m
Damping alpha: 0.01
Dipole factor F: 0.074097
omega_a: 31.038 rad/ns
omega_b: 181.65 rad/ns
Carrier frequency, formula: 11.95 GHz
Carrier frequency, simulation: 11.949 GHz
Carrier frequency, layered film: 11.917 GHz
Simulated shift, beta=0: 4.4906 MHz
Test beta: 0.04
Simulated shift, test beta: 4.4924 MHz
Amplitude decay rate: 1063.4 1/us
Decay change, beta=0, formula: 0.39965 1/us
Decay change, beta=0, simulation: 0.39963 1/us
Decay change, test beta, formula: -1.199 1/us
Decay change, test beta, simulation: -1.1989 1/us
Real-shift correction, beta=0: -0.44906 kHz
Real-shift correction, test beta: 1.3472 kHz
Full linewidth in frequency: 338.5 MHz
Group velocity: 1725.6 m/s
Amplitude attenuation length: 1.6226 um
Doppler shift if g=2.1: 4.7156 MHz
Rough electron speed: 1e+06 m/s
Rough exchange splitting: 1 eV
Adiabaticity ratio: 0.0051341
Oersted field at film surface: 1.2566 mT
Oersted shift, k along electron flow: -0.078769 MHz
Rough resistivity: 30 uOhm cm
Oxide thickness: 100 nm
Oxide thermal conductivity: 1.4 W/(m K)
Temperature rise across oxide: 4.2857 K
Base temperature: 300 K
Rough Curie temperature: 850 K
Magnetization change by heating (overestimate): -0.57054 %
Heating shift, even in current (overestimate): -44.677 MHz
all good
```
